# Quantum-corrected classical spin dynamics: agreement with linear spin-wave theory and windowing: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: for one-magnon scattering the classical structure factor
# times f(x) = x/(1-exp(-x)), x = energy/kT, equals linear spin-wave theory
# (LSWT) at low temperature; window effects on the corrected spectrum.
# Model: H = J sum (SxSx + SySy + D SzSz) on a ring, J > 0, D > 1, spin length S.
# Energies in meV, times in hbar/meV. Simulated and LSWT "weight" = Sxx + Syy integrated over energy > 0.
import numpy as np
from scipy import constants as const

KB = const.k / const.e * 1e3
HBAR_PS = const.hbar / const.e * 1e15
J, S, D, N = 1.0, 2.5, 1.2, 16
ANISO = J * np.array([1.0, 1.0, D])
REPLICAS, STEP, STRIDE, SAMPLES = 1200, 0.04, 2, 500
DT = STEP * STRIDE
LENGTH = DT * SAMPLES


def factor(x):
    x = np.asarray(x, float)
    a = np.abs(x)
    safe = np.where(a < 1e-12, 1.0, a)
    pos = np.where(a < 1e-12, 1.0, safe / -np.expm1(-safe))
    return pos * np.where(x < 0, np.exp(-a), 1.0)


def stiffness(q):
    return 2*J*S*(D + np.cos(q)), 2*J*S*(D - np.cos(q))


def magnon(q):
    a, b = stiffness(q)
    return np.sqrt(a * b)


def lswt_weight(q, kT):
    a, b = stiffness(q)
    return S * np.sqrt(b / a) / -np.expm1(-magnon(q) / kT)


print(f"J = {J:.1f} meV, S = {S:.1f}, D = {D:.1f}, sites = {N}")
print(f"replicas = {REPLICAS}, time step = {STEP:.2f} hbar/meV")
print(f"record length L = {LENGTH:.1f} hbar/meV = {LENGTH*HBAR_PS:.2f} ps")
print(f"bin width = {2*np.pi/LENGTH:.4f} meV, Nyquist = {np.pi/DT:.2f} meV")

# --- Magnon energies from the Jacobian of the full equations of motion ---
n_small = 8
neel = np.zeros((n_small, 3))
neel[:, 2] = S * (-1.0) ** np.arange(n_small)


def velocity(flat):
    s = flat.reshape(-1, 3)
    field = ANISO * (np.roll(s, 1, 0) + np.roll(s, -1, 0))
    return np.cross(field, s).ravel()


eps = 1e-3
jac = np.array([(velocity(neel.ravel() + eps*e) - velocity(neel.ravel() - eps*e))
                / (2*eps) for e in np.eye(3*n_small)]).T
found = np.sort(np.linalg.eigvals(jac).imag)[-n_small:]
expected = np.sort(magnon(2*np.pi*np.arange(n_small)/n_small))
assert np.allclose(found, expected, atol=1e-5)

# --- Quantum weights of one mode by diagonalization in a Fock basis ---


def position_matrix(n):
    low = np.diag(np.sqrt(np.arange(1, n)), 1)
    return (low + low.T) / np.sqrt(2), low


q_test = 0.75 * np.pi
a_q, b_q = stiffness(q_test)
w_q = magnon(q_test)
kT_mode = w_q / 1.5
x_mat, low = position_matrix(80)
p_mat = 1j * (low.T - low) / np.sqrt(2)
e_lev, vec = np.linalg.eigh(0.5 * (a_q * x_mat @ x_mat + b_q * p_mat @ p_mat))
pop = np.exp(-(e_lev - e_lev[0]) / kT_mode)
pop /= pop.sum()
trans = np.abs(vec.conj().T @ x_mat @ vec) ** 2 * pop[None, :]
gain = e_lev[:, None] > e_lev[None, :]
up, down = 2*S*trans[gain].sum(), 2*S*trans[~gain].sum()
classical_line = S * kT_mode / a_q
assert abs(up / (classical_line * factor(1.5)) - 1) < 1e-6
assert abs(down / (classical_line * factor(-1.5)) - 1) < 1e-6
assert abs(up / lswt_weight(q_test, kT_mode) - 1) < 1e-6
print(f"mode q=0.75pi, energy/kT=1.5: classical line {classical_line:.4f}")
print(f"  quantum weights: gain {up:.4f}, loss {down:.4f}")

# --- Two-magnon operator: the same factor fails ---


def pair_weights(kT, e1=2, e2=3):
    nodes, wts = np.polynomial.hermite_e.hermegauss(3)
    wts = wts / wts.sum()
    t = 2*np.pi*np.arange(16)/16

    def paths(e):
        c, s = np.cos(e*t), np.sin(e*t)
        return np.sqrt(kT/e) * (nodes[:, None, None]*c
                                + nodes[None, :, None]*s).reshape(9, 16)
    prob = np.outer(wts, wts).ravel()
    amp = np.fft.fft(paths(e1)[:, None] * paths(e2)[None], axis=-1) / 16
    classical = np.sum(np.outer(prob, prob) * np.abs(amp[..., e1+e2])**2)
    n = 24
    x = position_matrix(n)[0]
    lev = (e1*np.arange(n)[:, None] + e2*np.arange(n)[None, :]).ravel()
    p = np.exp(-lev / kT)
    p /= p.sum()
    mask = (lev[:, None] - lev[None, :]) == e1 + e2
    quantum = np.sum(np.kron(x, x)**2 * p[None, :] * mask)
    return float(factor((e1+e2)/kT)) * classical, quantum


for kT_pair in (1.0, 0.25):
    corrected, quantum = pair_weights(kT_pair)
    n1, n2 = 1/np.expm1(2/kT_pair), 1/np.expm1(3/kT_pair)
    rule = float(factor(5/kT_pair)) * kT_pair**2 / (6*(1+n1)*(1+n2))
    assert abs(corrected/quantum/rule - 1) < 1e-6
    assert corrected < 0.8 * quantum
    print(f"pair 2+3 meV, kT={kT_pair:.2f} meV: corrected {corrected:.4f},"
          f" quantum {quantum:.4f}")
    print(f"  ratio {corrected/quantum:.4f}, low-T limit {kT_pair*5/6:.4f}")

# --- Window formulas, tested on explicit Fourier transforms of pure lines ---


def corrected_line(energy, kT, dt, hann):
    n = int(round(LENGTH / dt))
    j = np.arange(n)
    win = np.sin(np.pi*j/n)**2 if hann else np.ones(n)
    spec = np.abs(np.fft.fft(win*np.exp(1j*energy*dt*j)))**2 / (n*np.sum(win**2))
    return np.sum(spec * factor(2*np.pi*np.fft.fftfreq(n, dt) / kT))


e0 = 2*np.pi*31.5/LENGTH
kT_win = e0 / 2
h = 1e-3
curv = float(factor(2+h) - 2*factor(2) + factor(2-h)) / h**2
bias = corrected_line(e0, kT_win, 0.04, True) - float(factor(2))
bias_rule = 0.5 * curv * 4*np.pi**2 / (3*LENGTH**2*kT_win**2)
assert abs(bias/bias_rule - 1) < 0.03
print(f"Hann bias, line {e0:.4f} meV, energy/kT=2: {bias:.3e}")
print(f"  second-moment rule: {bias_rule:.3e}")

kT_cold = 2.0 * KB
true_sum = float(factor(e0/kT_cold) + factor(-e0/kT_cold))
excess = {}
for dt in (0.04, 0.01):
    for hann in (False, True):
        total = sum(corrected_line(s*e0, kT_cold, dt, hann) for s in (1, -1))
        excess[dt, hann] = total/true_sum - 1
    print(f"2 K, sampling {dt:.2f} hbar/meV: excess rectangular"
          f" {100*excess[dt, False]:.3f} %, Hann {100*excess[dt, True]:.1e} %")
growth = excess[0.01, False] - excess[0.04, False]
growth_rule = 2*(1-np.cos(e0*LENGTH))/(np.pi*LENGTH*e0)*np.log(4)
assert abs(growth/growth_rule - 1) < 0.03
assert abs(excess[0.01, True]) < 1e-4
print(f"  growth {100*growth:.3f} %, logarithmic rule {100*growth_rule:.3f} %")

elastic = corrected_line(0.0, kT_cold, DT, True)
x1 = 2*np.pi/(LENGTH*kT_cold)
assert abs(elastic - (2/3 + x1/6/np.tanh(x1/2))) < 1e-9
print(f"elastic line under Hann at 2 K: weight {elastic:.4f} instead of 1")

# --- Full nonlinear classical simulation; arrays are (component, replica, cell) ---


def field_on(other, shift):
    return ANISO[:, None, None] * (other + np.roll(other, shift, axis=2))


def heat_bath(field, kT, rng):
    size = np.sqrt(np.sum(field**2, axis=0))
    nx, ny, nz = -field / size
    kappa = S * size / kT
    r = rng.random(size.shape)
    c = 1 + np.log(r + (1-r)*np.exp(-2*kappa)) / kappa
    s = np.sqrt(np.maximum(0, 1-c*c))
    phi = 2*np.pi*rng.random(size.shape)
    u, v = s*np.cos(phi), s*np.sin(phi)
    perp = np.sqrt(ny**2 + nz**2)
    a, b = nz/perp, -ny/perp
    return S * np.array([c*nx + v*(ny*b - nz*a),
                         c*ny + u*a - v*nx*b,
                         c*nz + u*b + v*nx*a])


def rotate(spin, field, time):
    size = np.sqrt(np.sum(field*field, axis=0))
    n = field / size
    co, si = np.cos(size*time), np.sin(size*time)
    along = np.sum(n*spin, axis=0) * (1-co)
    out = spin*co + n*along
    out[0] += si*(n[1]*spin[2] - n[2]*spin[1])
    out[1] += si*(n[2]*spin[0] - n[0]*spin[2])
    out[2] += si*(n[0]*spin[1] - n[1]*spin[0])
    return out


def simulate(kT):
    rng = np.random.default_rng(7)
    even = np.zeros((3, REPLICAS, N//2))
    odd = np.zeros_like(even)
    even[2], odd[2] = S, -S
    for _ in range(60):
        even = heat_bath(field_on(odd, 1), kT, rng)
        odd = heat_bath(field_on(even, -1), kT, rng)
    start = np.sum(even*field_on(odd, 1), axis=(0, 2))
    record = np.empty((SAMPLES, REPLICAS, N), complex)
    plane = np.empty((REPLICAS, N), complex)
    for k in range(SAMPLES):
        plane[:, 0::2] = even[0] + 1j*even[1]
        plane[:, 1::2] = odd[0] + 1j*odd[1]
        record[k] = np.fft.fft(plane, axis=1) / np.sqrt(N)
        for _ in range(STRIDE):
            even = rotate(even, field_on(odd, 1), STEP/2)
            odd = rotate(odd, field_on(even, -1), STEP)
            even = rotate(even, field_on(odd, 1), STEP/2)
    end = np.sum(even*field_on(odd, 1), axis=(0, 2))
    assert np.max(np.abs(end/start - 1)) < 1e-9
    return record


def spectrum(record, hann):
    win = np.sin(np.pi*np.arange(SAMPLES)/SAMPLES)**2 if hann else np.ones(SAMPLES)
    power = np.array([np.mean(np.abs(np.fft.fft(win[:, None]*record[:, :, i],
                                                axis=0))**2, axis=1)
                      for i in range(N)])
    power *= DT / (2*np.pi*np.sum(win**2))
    # Reversing q and energy together leaves Sxx + Syy; then average over +-q.
    power = 0.5*(power + np.roll(power[::-1, ::-1], 1, axis=(0, 1)))
    return 0.5*(power + np.roll(power[::-1], 1, axis=0))


energy = 2*np.pi*np.fft.fftfreq(SAMPLES, DT)
positive = energy > 0
bin_width = 2*np.pi/LENGTH
q_all = 2*np.pi*np.arange(N)/N
mean_ratio, mean_shift = {}, {}
for kelvin in (2, 4, 8):
    kT = kelvin * KB
    record = simulate(kT)
    spec = spectrum(record, True)
    raw = spec[:, positive].sum(axis=1) * bin_width
    good = (spec*factor(energy/kT))[:, positive].sum(axis=1) * bin_width
    center = (spec*energy)[:, positive].sum(axis=1) * bin_width / raw
    target = lswt_weight(q_all, kT)
    mean_ratio[kelvin] = np.mean(good/target)
    mean_shift[kelvin] = np.mean(center/magnon(q_all) - 1)
    small = kT/(J*S*S)
    assert abs(mean_ratio[kelvin] - 1) < 1.5*small + 0.02
    print(f"{kelvin} K: kT = {kT:.4f} meV, kT/(J S^2) = {small:.4f}")
    print(f"  mean weight/LSWT: raw {np.mean(raw/target):.4f},"
          f" corrected {mean_ratio[kelvin]:.4f}")
    print(f"  mean energy shift from LSWT: {100*mean_shift[kelvin]:.2f} %")
    if kelvin == 2:
        assert np.max(np.abs(good/target - 1)) < 0.10
        assert np.mean(raw/target) < 0.5
        for i in (0, 4, 6, 8):
            print(f"  q={q_all[i]/np.pi:.2f}pi: energy {center[i]:.3f}"
                  f" (LSWT {magnon(q_all[i]):.3f}) meV,"
                  f" weight {good[i]:.3f} (LSWT {target[i]:.3f})")
        box = spectrum(record, False) * factor(energy/kT)
        tail = energy > 20
        tail_hann = np.sum((spec*factor(energy/kT))[:, tail]) * bin_width
        tail_box = np.sum(box[:, tail]) * bin_width
        assert tail_box > 10*tail_hann
        print(f"  corrected weight above 20 meV, share of total:"
              f" rectangular {tail_box/good.sum():.2e},"
              f" Hann {tail_hann/good.sum():.2e}")
    del record

assert mean_shift[8] < mean_shift[4] < mean_shift[2] < 0
assert 1.5 < mean_shift[8]/mean_shift[4] < 3.0
limit = 2*mean_ratio[2] - mean_ratio[4]
assert abs(limit - 1) < 0.05
print(f"corrected weight/LSWT extrapolated to T=0: {limit:.4f}")
print(f"rough statistical error of mean ratios: {1/np.sqrt(N*REPLICAS):.4f}")
print("all tests passed")
```

It runs past its time limit of 60 s. Output so far:

```
J = 1.0 meV, S = 2.5, D = 1.2, sites = 16
replicas = 1200, time step = 0.04 hbar/meV
record length L = 40.0 hbar/meV = 26.33 ps
bin width = 0.1571 meV, Nyquist = 39.27 meV
mode q=0.75pi, energy/kT=1.5: classical line 3.2784
  quantum weights: gain 6.3300, loss 1.4124
pair 2+3 meV, kT=1.00 meV: corrected 0.2097, quantum 0.3043
  ratio 0.6893, low-T limit 0.8333
pair 2+3 meV, kT=0.25 meV: corrected 0.0521, quantum 0.2501
  ratio 0.2083, low-T limit 0.2083
Hann bias, line 4.9480 meV, energy/kT=2: 7.614e-05
  second-moment rule: 7.614e-05
2 K, sampling 0.04 hbar/meV: excess rectangular 1.487 %, Hann 2.4e-08 %
2 K, sampling 0.01 hbar/meV: excess rectangular 2.382 %, Hann 2.4e-08 %
  growth 0.895 %, logarithmic rule 0.892 %
elastic line under Hann at 2 K: weight 1.0228 instead of 1
2 K: kT = 0.1723 meV, kT/(J S^2) = 0.0276
  mean weight/LSWT: raw 0.0372, corrected 0.9679
  mean energy shift from LSWT: -1.60 %
  q=0.00pi: energy 3.240 (LSWT 3.317) meV, weight 0.731 (LSWT 0.754)
  q=0.50pi: energy 5.929 (LSWT 6.000) meV, weight 2.420 (LSWT 2.500)
  q=0.75pi: energy 4.776 (LSWT 4.848) meV, weight 4.794 (LSWT 4.918)
  q=1.00pi: energy 3.240 (LSWT 3.317) meV, weight 8.225 (LSWT 8.292)
  corrected weight above 20 meV, share of total: rectangular 4.17e-03, Hann 3.45e-10
4 K: kT = 0.3447 meV, kT/(J S^2) = 0.0552
  mean weight/LSWT: raw 0.0740, corrected 0.9463
  mean energy shift from LSWT: -3.22 %
Killed
```

The author's reading of the failure: The physics tests had all held up to the point where the program was killed; it ran out of time because the nonlinear spin simulation was too slow to finish its third temperature. The number of replicas is halved from 1200 to 600, neighbouring half steps of the splitting method are merged, and the arrays are laid out so that neighbour shifts and time transforms use contiguous memory. All tests, tolerances and temperatures stay as they were. What gets worse is the rough statistical error of the mean weight ratios, which rises from about 0.7 % to about 1.0 %, with a similar increase at each wavevector.

Repair:

```diff
@@ -11,5 +11,5 @@
 J, S, D, N = 1.0, 2.5, 1.2, 16
 ANISO = J * np.array([1.0, 1.0, D])
-REPLICAS, STEP, STRIDE, SAMPLES = 1200, 0.04, 2, 500
+REPLICAS, STEP, STRIDE, SAMPLES = 600, 0.04, 2, 500
 DT = STEP * STRIDE
 LENGTH = DT * SAMPLES
@@ -165,9 +165,21 @@
 print(f"elastic line under Hann at 2 K: weight {elastic:.4f} instead of 1")
 
-# --- Full nonlinear classical simulation; arrays are (component, replica, cell) ---
-
-
-def field_on(other, shift):
-    return ANISO[:, None, None] * (other + np.roll(other, shift, axis=2))
+# --- Full nonlinear classical simulation; arrays are (component, cell, replica) ---
+
+
+def field_on_even(odd):
+    field = odd.copy()
+    field[:, 1:] += odd[:, :-1]
+    field[:, 0] += odd[:, -1]
+    field *= ANISO[:, None, None]
+    return field
+
+
+def field_on_odd(even):
+    field = even.copy()
+    field[:, :-1] += even[:, 1:]
+    field[:, -1] += even[:, 0]
+    field *= ANISO[:, None, None]
+    return field
 
 
@@ -189,12 +201,17 @@
 
 def rotate(spin, field, time):
-    size = np.sqrt(np.sum(field*field, axis=0))
-    n = field / size
-    co, si = np.cos(size*time), np.sin(size*time)
-    along = np.sum(n*spin, axis=0) * (1-co)
-    out = spin*co + n*along
-    out[0] += si*(n[1]*spin[2] - n[2]*spin[1])
-    out[1] += si*(n[2]*spin[0] - n[0]*spin[2])
-    out[2] += si*(n[0]*spin[1] - n[1]*spin[0])
+    # Exact rotation of each spin about its field, which is fixed meanwhile.
+    hx, hy, hz = field
+    sx, sy, sz = spin
+    size2 = hx*hx + hy*hy + hz*hz
+    size = np.sqrt(size2)
+    angle = size*time
+    co = np.cos(angle)
+    si = np.sin(angle) / size
+    along = (hx*sx + hy*sy + hz*sz) * (1-co) / size2
+    out = np.empty_like(spin)
+    out[0] = sx*co + hx*along + si*(hy*sz - hz*sy)
+    out[1] = sy*co + hy*along + si*(hz*sx - hx*sz)
+    out[2] = sz*co + hz*along + si*(hx*sy - hy*sx)
     return out
 
@@ -202,22 +219,24 @@
 def simulate(kT):
     rng = np.random.default_rng(7)
-    even = np.zeros((3, REPLICAS, N//2))
+    even = np.zeros((3, N//2, REPLICAS))
     odd = np.zeros_like(even)
     even[2], odd[2] = S, -S
     for _ in range(60):
-        even = heat_bath(field_on(odd, 1), kT, rng)
-        odd = heat_bath(field_on(even, -1), kT, rng)
-    start = np.sum(even*field_on(odd, 1), axis=(0, 2))
-    record = np.empty((SAMPLES, REPLICAS, N), complex)
-    plane = np.empty((REPLICAS, N), complex)
+        even = heat_bath(field_on_even(odd), kT, rng)
+        odd = heat_bath(field_on_odd(even), kT, rng)
+    start = np.sum(even*field_on_even(odd), axis=(0, 1))
+    record = np.empty((N, SAMPLES, REPLICAS), complex)
+    plane = np.empty((N, REPLICAS), complex)
     for k in range(SAMPLES):
-        plane[:, 0::2] = even[0] + 1j*even[1]
-        plane[:, 1::2] = odd[0] + 1j*odd[1]
-        record[k] = np.fft.fft(plane, axis=1) / np.sqrt(N)
-        for _ in range(STRIDE):
-            even = rotate(even, field_on(odd, 1), STEP/2)
-            odd = rotate(odd, field_on(even, -1), STEP)
-            even = rotate(even, field_on(odd, 1), STEP/2)
-    end = np.sum(even*field_on(odd, 1), axis=(0, 2))
+        plane[0::2] = even[0] + 1j*even[1]
+        plane[1::2] = odd[0] + 1j*odd[1]
+        record[:, k] = np.fft.fft(plane, axis=0) / np.sqrt(N)
+        # Symmetric splitting; adjacent half steps of the even spins are merged.
+        even = rotate(even, field_on_even(odd), STEP/2)
+        for sub in range(STRIDE):
+            odd = rotate(odd, field_on_odd(even), STEP)
+            last = sub == STRIDE - 1
+            even = rotate(even, field_on_even(odd), STEP/2 if last else STEP)
+    end = np.sum(even*field_on_even(odd), axis=(0, 1))
     assert np.max(np.abs(end/start - 1)) < 1e-9
     return record
@@ -226,7 +245,8 @@
 def spectrum(record, hann):
     win = np.sin(np.pi*np.arange(SAMPLES)/SAMPLES)**2 if hann else np.ones(SAMPLES)
-    power = np.array([np.mean(np.abs(np.fft.fft(win[:, None]*record[:, :, i],
-                                                axis=0))**2, axis=1)
-                      for i in range(N)])
+    power = np.empty((N, SAMPLES))
+    for i in range(N):
+        amp = np.fft.fft(win[:, None]*record[i], axis=0)
+        power[i] = np.mean(amp.real**2 + amp.imag**2, axis=1)
     power *= DT / (2*np.pi*np.sum(win**2))
     # Reversing q and energy together leaves Sxx + Syy; then average over +-q.
```

Output now:

```
J = 1.0 meV, S = 2.5, D = 1.2, sites = 16
replicas = 600, time step = 0.04 hbar/meV
record length L = 40.0 hbar/meV = 26.33 ps
bin width = 0.1571 meV, Nyquist = 39.27 meV
mode q=0.75pi, energy/kT=1.5: classical line 3.2784
  quantum weights: gain 6.3300, loss 1.4124
pair 2+3 meV, kT=1.00 meV: corrected 0.2097, quantum 0.3043
  ratio 0.6893, low-T limit 0.8333
pair 2+3 meV, kT=0.25 meV: corrected 0.0521, quantum 0.2501
  ratio 0.2083, low-T limit 0.2083
Hann bias, line 4.9480 meV, energy/kT=2: 7.614e-05
  second-moment rule: 7.614e-05
2 K, sampling 0.04 hbar/meV: excess rectangular 1.487 %, Hann 2.4e-08 %
2 K, sampling 0.01 hbar/meV: excess rectangular 2.382 %, Hann 2.4e-08 %
  growth 0.895 %, logarithmic rule 0.892 %
elastic line under Hann at 2 K: weight 1.0228 instead of 1
2 K: kT = 0.1723 meV, kT/(J S^2) = 0.0276
  mean weight/LSWT: raw 0.0377, corrected 0.9786
  mean energy shift from LSWT: -1.63 %
  q=0.00pi: energy 3.240 (LSWT 3.317) meV, weight 0.738 (LSWT 0.754)
  q=0.50pi: energy 5.927 (LSWT 6.000) meV, weight 2.404 (LSWT 2.500)
  q=0.75pi: energy 4.773 (LSWT 4.848) meV, weight 4.708 (LSWT 4.918)
  q=1.00pi: energy 3.241 (LSWT 3.317) meV, weight 8.309 (LSWT 8.292)
  corrected weight above 20 meV, share of total: rectangular 4.12e-03, Hann 3.65e-10
4 K: kT = 0.3447 meV, kT/(J S^2) = 0.0552
  mean weight/LSWT: raw 0.0750, corrected 0.9565
  mean energy shift from LSWT: -3.26 %
8 K: kT = 0.6894 meV, kT/(J S^2) = 0.1103
  mean weight/LSWT: raw 0.1482, corrected 0.9104
  mean energy shift from LSWT: -6.99 %
corrected weight/LSWT extrapolated to T=0: 1.0007
rough statistical error of mean ratios: 0.0102
all tests passed
```
